# Line-edge roughness variance on a finite segment: a numerical check

```python
"""Expected mean-subtracted variance of a rough line edge on a finite segment.

Result under test: for edge covariance sigma^2 exp(-|t|/xi) and segment length L,
    E[s^2] = sigma^2 (1 - D),  D = 2/u - 2 (1 - exp(-u))/u^2,  u = L/xi,
and D -> 2 xi/L for L >> xi.
sigma: rms roughness of an infinite line; xi: correlation length;
s^2: variance about the segment's own mean, with divisor L (or N for N samples).
Lengths are in nm; variances in tests are in units of sigma^2.
"""
import numpy as np
from scipy import constants
from scipy.integrate import dblquad, quad, simpson
from scipy.linalg import eigvalsh
from scipy.optimize import brentq
from scipy.signal import lfilter
from scipy.special import gamma


def deficit(u):
    """Derived fractional loss of variance for a continuous edge."""
    return 2 / u + 2 * np.expm1(-u) / u**2


def sampled_deficit(n, r):
    """Derived loss for n point samples with neighbour correlation r."""
    return (1 + r) / (n * (1 - r)) - 2 * r * (1 - r**n) / (n * (1 - r))**2


def mean_covariance(u):
    """Covariance averaged over all pairs of points, by double quadrature."""
    value, _ = dblquad(lambda y, x: 2 * np.exp(-u * (x - y)),
                       0, 1, 0, lambda x: x, epsabs=1e-10, epsrel=1e-10)
    return value


def covariance_matrix(u, n):
    """Edge covariance at n midpoints of a segment of length u*xi."""
    x = (np.arange(n) + 0.5) * u / n
    return np.exp(-np.abs(x[:, None] - x[None, :]))


def centred(matrix):
    """Covariance of the samples after subtraction of their mean."""
    return (matrix - matrix.mean(0)[None, :] - matrix.mean(1)[:, None]
            + matrix.mean())


def mean_root(matrix):
    """E[s] for a Gaussian edge, from the eigenvalues of the centred covariance."""
    weights = np.clip(eigvalsh(centred(matrix)) / len(matrix), 0, None)

    def integrand(w):
        return -np.expm1(-0.5 * np.log1p(2 * w * w * weights).sum()) / w**2
    return (quad(integrand, 0, 3, epsabs=1e-10)[0]
            + quad(integrand, 3, np.inf, epsabs=1e-10)[0]) / np.sqrt(np.pi)


# Example inputs: illustrative values for an etched lithographic line.
sigma, xi, length, spacing = 1.5, 20.0, 1000.0, 2.0
noise, tilt, exponent = 0.5, 1e-3, 0.7
u = length / xi
n = int(round(length / spacing))
r = np.exp(-spacing / xi)
D = deficit(u)

# Double integral over pairs against the closed form, and both limits.
for ratio in (0.1, 2.0, 20.0, 50.0):
    assert abs(mean_covariance(ratio) - deficit(ratio)) < 1e-7
for ratio in (20.0, 50.0):
    scaled = mean_covariance(ratio) * ratio / 2
    assert abs(scaled - (1 - 1 / ratio)) < 1e-6
short = 0.01
short_variance = 1 - mean_covariance(short)
assert abs(short_variance / short - (1 / 3 - short / 12)) < 1e-5

# Spectral road: Lorentzian spectrum seen through the segment window.
q = np.linspace(0, 200, 400001)
spectral = simpson(2 / (1 + q**2) * np.sinc(q * u / (2 * np.pi))**2, x=q) / np.pi
assert abs(spectral - D) < 1e-7

# Explicit mean subtraction of point samples.
K = covariance_matrix(u, n)
Kc = centred(K)
D_sampled = sampled_deficit(n, r)
assert abs(np.trace(Kc) / n - (1 - D_sampled)) < 1e-11

# Pixels that average the edge over their width, built from a finer grid.
pixels, fine = 50, 20
short_u = pixels * spacing / xi
K_fine = covariance_matrix(short_u, pixels * fine)
K_pixel = K_fine.reshape(pixels, fine, pixels, fine).mean(axis=(1, 3))
pixel_loss = 1 - deficit(spacing / xi)
pixel_variance = np.trace(centred(K_pixel)) / pixels
# The finite subgrid leaves an error near pixel_loss/fine^2, about 1e-4.
assert abs(pixel_variance - (1 - deficit(short_u) - pixel_loss)) < 2e-4


# Subtraction of a fitted straight line: extra loss beyond the mean.
def line_extra(ratio):
    return 2 / ratio * (1 - 3 / ratio + 12 / ratio**3)


for ratio in (25.0, 50.0):
    m = 1500
    matrix = covariance_matrix(ratio, m)
    design = np.column_stack((np.ones(m), np.linspace(-1, 1, m)))
    basis, _ = np.linalg.qr(design)
    removed = np.trace(basis.T @ matrix @ basis) / m
    assert abs(removed - deficit(ratio) - line_extra(ratio)) < 2e-5
    # Squared Gaussian scatter: leading 2 xi/L, approached with a 1/u correction.
    scatter2 = 2 * np.sum(centred(matrix)**2) / m**2
    assert abs(scatter2 * ratio / 2 - (1 - 4.5 / ratio)) < 10 / ratio**2

# Mean of the root itself: leading fractional loss 5 xi/(4 L).
root_mean = mean_root(K)
assert abs((1 - root_mean) * u - 1.25) < 2 / u
root_long = mean_root(covariance_matrix(200.0, 1200))
assert abs((1 - root_long) * 200 - 1.25) < 2 / 200


# Another roughness exponent: stretched-exponential covariance.
def stretched_deficit(ratio, h):
    top = min(ratio, 60.0)
    return 2 / ratio * quad(lambda x: (1 - x / ratio) * np.exp(-x**(2 * h)),
                            0, top, epsabs=1e-11, limit=200)[0]


stretch_factor = gamma(1 + 1 / (2 * exponent))
assert abs(stretched_deficit(2000.0, exponent) * 1000 - stretch_factor) < 1e-3
D_stretched = stretched_deficit(u, exponent)

# Simulated Gaussian edges with exactly exponential correlation.
rng = np.random.default_rng(7)
lines = 8000
kicks = rng.standard_normal((lines, n))
kicks[:, 1:] *= np.sqrt(1 - r * r)
edges = lfilter([1.0], [1.0, -r], kicks, axis=1)
s2 = edges.var(axis=1)
s2_error = s2.std() / np.sqrt(lines)
scatter = np.sqrt(2 * np.sum(Kc**2)) / n
assert abs(s2.mean() - (1 - D_sampled)) < 4.5 * s2_error
assert abs(s2.std() / scatter - 1) < 0.05
assert abs(edges.mean(axis=1).var() / D_sampled - 1) < 0.07
roots = np.sqrt(s2)
assert abs(roots.mean() - root_mean) < 4.5 * roots.std() / np.sqrt(lines)

# White detection noise adds its own variance.
noise_gain = (noise / sigma)**2 * (1 - 1 / n)
noisy = edges + noise / sigma * rng.standard_normal(edges.shape)
noisy_s2 = noisy.var(axis=1)
noisy_error = noisy_s2.std() / np.sqrt(lines)
assert abs(noisy_s2.mean() - (1 - D_sampled + noise_gain)) < 4.5 * noisy_error

# A tilted image adds the variance of a ramp.
tilt_gain = (tilt * length)**2 / 12 / sigma**2
ramp = tilt * (np.arange(n) + 0.5) * spacing
assert abs(ramp.var() / sigma**2 / tilt_gain - 1) < 1e-4

length_one = xi * brentq(lambda v: deficit(v) - 0.01, 10, 1000)
rms = sigma * np.sqrt(1 - D)
to_angstrom = constants.nano / constants.angstrom

print(f"Infinite-line rms roughness sigma: {sigma:.2f} nm")
print(f"Correlation length xi: {xi:.1f} nm")
print(f"Segment length L: {length:.0f} nm")
print(f"Sample spacing: {spacing:.1f} nm; samples: {n}")
print(f"L/xi: {u:.1f} (dimensionless)")
print(f"Infinite-line variance: {sigma**2:.4f} nm^2")
print(f"Expected segment variance: {sigma**2 * (1 - D):.4f} nm^2")
print(f"Missing variance: {sigma**2 * D:.4f} nm^2")
print(f"Exact fractional deficit: {100 * D:.3f} %")
print(f"Leading deficit 2 xi/L: {200 / u:.3f} %")
print(f"Deficit from spectral integral: {100 * spectral:.3f} %")
print(f"Deficit for point samples: {100 * D_sampled:.3f} %")
print(f"Root of expected segment variance: {rms:.4f} nm")
print(f"The same root: {rms * to_angstrom:.3f} angstrom")
print(f"Rms spread of segment means: {sigma * np.sqrt(D):.4f} nm")
print(f"Length for a 1 % variance deficit: {length_one:.1f} nm")
print("Table: L in nm, exact deficit in %, leading deficit in %")
for segment in (20, 50, 100, 200, 500, 1000, 2000):
    print(f"  {segment:5d}  {100 * deficit(segment / xi):8.3f}"
          f"  {200 * xi / segment:8.3f}")
print("Neglected effects, as % of sigma^2 unless stated:")
print(f"Detection noise {noise:.1f} nm adds: {100 * noise_gain:.2f} %")
print(f"Pixel averaging removes: {100 * pixel_loss:.2f} %")
print(f"Image tilt {1000 * tilt:.1f} mrad adds: {100 * tilt_gain:.2f} %")
print(f"Line-fit subtraction removes in all: {100 * (D + line_extra(u)):.2f} %")
print(f"Deficit for roughness exponent {exponent:.1f}: {100 * D_stretched:.2f} %")
print(f"Its leading factor relative to 2 xi/L: {stretch_factor:.4f}")
print(f"Single-line rms scatter of s^2: {100 * scatter:.2f} %")
print(f"Leading scatter sqrt(2 xi/L): {100 * np.sqrt(2 / u):.2f} %")
print(f"Lines for scatter equal to deficit: {(scatter / D)**2:.1f}")
print(f"Mean single-line rms E[s]: {sigma * root_mean:.4f} nm")
print(f"Fractional loss of E[s]: {100 * (1 - root_mean):.3f} % of sigma")
print(f"Leading loss 5 xi/(4 L): {125 / u:.3f} % of sigma")
print(f"Simulated lines: {lines}")
print(f"Simulated variance deficit: {100 * (1 - s2.mean()):.2f} %")
print(f"Standard error of simulated deficit: {100 * s2_error:.2f} %")
print("success")
```

Printed output:

```
Infinite-line rms roughness sigma: 1.50 nm
Correlation length xi: 20.0 nm
Segment length L: 1000 nm
Sample spacing: 2.0 nm; samples: 500
L/xi: 50.0 (dimensionless)
Infinite-line variance: 2.2500 nm^2
Expected segment variance: 2.1618 nm^2
Missing variance: 0.0882 nm^2
Exact fractional deficit: 3.920 %
Leading deficit 2 xi/L: 4.000 %
Deficit from spectral integral: 3.920 %
Deficit for point samples: 3.923 %
Root of expected segment variance: 1.4703 nm
The same root: 14.703 angstrom
Rms spread of segment means: 0.2970 nm
Length for a 1 % variance deficit: 3979.9 nm
Table: L in nm, exact deficit in %, leading deficit in %
     20    73.576   200.000
     50    50.627    80.000
    100    32.054    40.000
    200    18.000    20.000
    500     7.680     8.000
   1000     3.920     4.000
   2000     1.980     2.000
Neglected effects, as % of sigma^2 unless stated:
Detection noise 0.5 nm adds: 11.09 %
Pixel averaging removes: 3.25 %
Image tilt 1.0 mrad adds: 3.70 %
Line-fit subtraction removes in all: 7.68 %
Deficit for roughness exponent 0.7: 3.60 %
Its leading factor relative to 2 xi/L: 0.9114
Single-line rms scatter of s^2: 19.14 %
Leading scatter sqrt(2 xi/L): 20.00 %
Lines for scatter equal to deficit: 23.8
Mean single-line rms E[s]: 1.4631 nm
Fractional loss of E[s]: 2.457 % of sigma
Leading loss 5 xi/(4 L): 2.500 % of sigma
Simulated lines: 8000
Simulated variance deficit: 3.79 %
Standard error of simulated deficit: 0.21 %
success
```
